Question

Why do the bands of B20 CoSi stick together on the zone face, and where does the Herring–Wigner criterion come from?

I am modelling CoSi as a nonmagnetic crystal with the B20 space group P2₁3, which contains no inversion. In my model every level on the faces of the cubic Brillouin zone is at least twofold, with or without spin. Yet at a general point of a face the little group holds nothing but translations, so its irreducible representations are one-dimensional. The explanation is supposed to be that a sum of characters χ((Tg)²) equals +n, −n or 0. Why should characters of squares decide a degeneracy, and why are there just three values? How is this related to the doubling produced by inversion together with time reversal? I would like two derivations that can be checked against each other, with the assumptions spelled out.

Answer

The little group leaves out the products Tg of time reversal T with an operation g that sends k to −k. These products are antiunitary and return k to itself, so they constrain the levels at k as well. The criterion says when they force a level to be twice as large as the irreducible representation (irrep) it contains.

CONVENTIONS AND STATEMENT

Let H be a one-particle Hamiltonian that commutes with a space group G and with T. An element g = (R|τ) moves the point r to Rr + τ and acts unitarily on wave functions, rotating the spin if there is one. T is antiunitary, commutes with every g, and obeys T² = ε, where ε = +1 without spin and ε = −1 for spin ½. The rotation by 2π, written Ē, also acts as ε. On Bloch states of wave vector k the lattice translation t(v) acts as exp(−ik·v). The sign ≡ means equality up to a reciprocal lattice vector, and *, ᵀ and † denote complex conjugate, transpose and adjoint.

The little group U consists of the elements with Rk ≡ k. Let n be the number of distinct point operations R in it. A small irrep D is a unitary irrep of U in which t(v) acts as exp(−ik·v) and Ē as ε. Its dimension is d and its character is χ.

Suppose that some element g₀ sends k to −k, up to a reciprocal lattice vector. All such elements form the coset g₀U, which again contains n point operations. Since T reverses k, the set A = Tg₀U consists of antiunitary operators that keep k. The product of two members of A lies in U. In particular (Tg)² = εg² acts within U's representation, so its character is defined.

Choose one representative for each point operation, and write ⟨…⟩ for the average over the n representatives u of U, or a of A. Another choice multiplies an operator on the Bloch states by a phase z. This leaves a² unchanged, because antilinearity gives (za)² = zz*a² = a². The phase also cancels between a matrix element and a conjugated one, so Schur's orthogonality relation holds in the form

⟨Dₚᵣ(u)* Dₗᵢ(u)⟩ = δₚₗ δᵣᵢ / d.   (1)

The corresponding average for two inequivalent small irreps at k is zero.

Call a subspace closed if every member of U and of A maps it into itself. Each level of H at k, taken to have finite dimension, is closed. The orthogonal complement of a closed subspace is closed too, since unitary and antiunitary operators both preserve orthogonality. The projector on a closed subspace therefore commutes with U and A, and adding a real multiple of it to H shifts that subspace alone without breaking these symmetries. So the degeneracy enforced at k is the dimension of a minimal closed subspace.

The criterion concerns the sum over the n representatives g of the coset g₀U,

W = Σ χ((Tg)²) = ε Σ χ(g²),   w = W/n = ⟨χ(a²)⟩.   (2)

Type I, W = +n: a minimal closed subspace containing D has dimension d. There is no doubling.

Type II, W = −n: it has dimension 2d and carries D twice.

Type III, W = 0: it has dimension 2d and carries D together with an inequivalent irrep.

If no g₀ exists, A is empty and the criterion does not apply. T then equates the energies at k with those at −k and adds no condition at k itself.

ROUTE 1: CONSTRUCT THE PARTNER STATES

Step 1. The irrep carried by the partners.

Collect an orthonormal basis of a space V carrying D into a row ψ, so that uψ = ψD(u). Fix one member b of A. For any matrix B, antilinearity means b(ψB) = (bψ)B*. The partner states φ = bψ have the same energy and wave vector as ψ, and

uφ = b(b⁻¹ub)ψ = φD(b⁻¹ub)*.

They span a space bV that carries the small irrep

D′(u) = D(b⁻¹ub)*.   (3)

The sum V + bV is closed, because b² lies in U and every member of A has the form bu. The intersection of V and bV is invariant under U. By irreducibility the two spaces either coincide or share no nonzero vector.

If D′ is inequivalent to D, they cannot coincide. The proper nonzero U-invariant subspaces of V + bV are then V and bV, and b exchanges them. So V + bV is minimal and has dimension 2d, which is type III.

Step 2. A sign appears when D′ is equivalent to D.

In this case there is a unitary matrix S with

D′(u) = S†D(u)S.   (4)

Equations (3) and (4) give D(b⁻¹ub) = SᵀD(u)*S*. Using this twice,

D(b⁻²ub²) = SᵀS†D(u)SS* = (SS*)†D(u)(SS*).

The left side also equals D(b²)†D(u)D(b²). Hence SS*D(b²)† commutes with every D(u), and Schur's lemma makes it a multiple of the unit matrix:

SS* = ηD(b²).   (5)

Both matrices are unitary, so |η| = 1. Now put u = b² in (3) and (4), which gives D(b²)* = S†D(b²)S. Substituting D(b²) = SS*/η turns this into S*S/η* = S*S/η. Thus η is real, and η = ±1. By Schur's lemma S is fixed up to a phase, which cancels in SS*, so the choice of S cannot alter the sign.

Step 3. The sign decides the degeneracy.

Define the row ζ = φS†. By (4) it transforms with the same matrices as ψ, namely uζ = ζD(u). The action of b follows from (5) and S*Sᵀ = 1:

bψ = ζS,   bζ = ψD(b²)Sᵀ = ηψS.   (6)

For η = +1 form the rows ξ₊ = ψ + ζ and ξ₋ = i(ψ − ζ). Both transform with D, and (6) gives bξ₊ = ξ₊S and bξ₋ = ξ₋S. By irreducibility each row is either zero or a basis of a closed space of dimension d. They cannot both vanish, since ψ = (ξ₊ − iξ₋)/2. So V + bV consists of one or two closed spaces of dimension d, which is type I.

For η = −1 suppose that bV = V. Then ψ and ζ are two bases of V with the same matrices D, so Schur's lemma gives ζ = cψ for some number c. It follows that

bζ = c*bψ = c*ζS = |c|²ψS.

Comparison with (6) demands |c|² = −1, which is impossible. The same argument applies to any space of dimension d that carries D, so none is closed. Thus V + bV is minimal, has dimension 2d and carries D twice, which is type II.

Step 4. The character sum measures the sign.

Write the members of A as bu. Since (bu)² = b²(b⁻¹ub)u, equation (3) gives

w = tr[D(b²) ⟨D′(u)* D(u)⟩].   (7)

If D′ and D are inequivalent, the average vanishes by orthogonality, and w = 0.

If they are equivalent, insert D′(u)* = SᵀD(u)*S* and use (1). The (j,i) entry of the average is, with sums over p, r and l,

Σ Sₚⱼ (Sᵣₗ)* ⟨Dₚᵣ(u)* Dₗᵢ(u)⟩ = (1/d) Σₗ (Sᵢₗ)* Sₗⱼ = (S*S)ᵢⱼ/d.

The conjugate of (5) is S*S = ηD(b²)*, so

⟨D′(u)* D(u)⟩ = (S*S)ᵀ/d = ηD(b²)†/d.   (8)

Equation (7) becomes w = η tr[D(b²)D(b²)†]/d = η. Types I, II and III therefore have W = +n, −n and 0.

ROUTE 2: COUNT THE ALLOWED HAMILTONIANS

This route starts from a minimal closed subspace L and asks which operators on it are compatible with the symmetry. Every level is an orthogonal sum of such subspaces, since complements of closed subspaces are closed.

Step 1. Decompose L under U.

Let L contain inequivalent small irreps Dᵢ with multiplicities mᵢ, characters χᵢ and averages wᵢ = ⟨χᵢ(a²)⟩. The character of L is Θ = Σ mᵢχᵢ. Orthogonality of characters gives

q = ⟨|Θ(u)|²⟩ = Σ mᵢ².   (9)

Step 2. There is one allowed Hamiltonian, up to a real factor.

Let Y be a Hermitian operator on L that commutes with U and A. Its eigenvalues are real, so antiunitary operators that commute with Y preserve its eigenspaces, as unitary ones do. Each eigenspace is closed, and minimality forces it to be all of L. Hence Y is a real multiple of the identity. The real vector space of invariant Hermitian operators has dimension 1.

Step 3. Compute the same dimension as a trace.

Each symmetry operator f acts on the real vector space of Hermitian operators by Y → fYf⁻¹. Phases cancel in this action, so the 2n representatives of U and A act as a finite group. The average of their 2n maps is the projector on the invariant operators, and its trace is the dimension found in Step 2.

A real basis of the Hermitian matrices is also a complex basis of all matrices. Each trace can therefore be computed by extending the map complex-linearly and using the matrix units eᵢⱼ, which have a 1 in position (i,j) and zeros elsewhere.

A unitary u with matrix Γ acts as Y → ΓYΓ†. The (i,j) entry of the image of eᵢⱼ is Γᵢᵢ(Γⱼⱼ)*. Summing over i and j gives the trace |Θ(u)|².

An antiunitary a has the form ΛK, with Λ a unitary matrix and K complex conjugation of components. It acts as Y → ΛY*Λ†. For Hermitian Y this equals ΛYᵀΛ†, which is the complex-linear extension. The image of eᵢⱼ is ΛeⱼᵢΛ†, whose (i,j) entry is Λᵢⱼ(Λⱼᵢ)*. The sum over i and j is tr(ΛΛ*). But ΛΛ* is the matrix of a², so this trace is Θ(a²).

This is why squares occur: the character of a² is the trace of the action of a on Hamiltonians. Equating the two values of the dimension gives

1 = ½[⟨|Θ(u)|²⟩ + ⟨Θ(a²)⟩],   that is,   q + Σ mᵢwᵢ = 2.   (10)

Step 4. Find the possible values of q.

Let C be the complex algebra of linear operators on L that commute with U. By Schur's lemma it is a direct sum of full matrix algebras of sizes mᵢ × mᵢ, so its complex dimension is q.

The map θ(Y) = aYa⁻¹ sends C to itself and is antilinear. It is the same for every a in A, and θ² is the identity, because elements of C commute with U. Its fixed elements form a real algebra F, consisting of the operators that commute with both U and A. Every Y in C has a unique decomposition Y = Y₁ + iY₂ with Y₁ and Y₂ in F:

Y₁ = (Y + θ(Y))/2,   Y₂ = (Y − θ(Y))/(2i).

So F has real dimension q, and F is commutative if and only if C is.

The kernel of an element of F is a closed subspace of L. By minimality every nonzero element of F is invertible, and its inverse lies in F. Frobenius's theorem states that a finite-dimensional associative division algebra over the reals is isomorphic to the real numbers, the complex numbers or the quaternions. Hence q is 1, 2 or 4, and F is noncommutative when q = 4. This is why there are three cases.

Step 5. Solve (10) in each case.

For the real numbers, q = 1. By (9), L carries one irrep once. Equation (10) reads 1 + w = 2, so w = +1. This is type I.

For the quaternions, q = 4. Since C is noncommutative, some multiplicity is at least 2, and (9) then leaves a single irrep with m = 2. Equation (10) reads 4 + 2w = 2, so w = −1. This is type II.

For the complex numbers, q = 2. Now L is the sum of two spaces V₁ and V₂ carrying inequivalent irreps, and (10) gives w₁ + w₂ = 0. Each a must exchange the two spaces, since otherwise V₁ would be closed. Because a is antilinear and commutes with a², it takes an eigenvector of a² in V₁ to an eigenvector in V₂ with the conjugate eigenvalue. Thus χ₂(a²) = χ₁(a²)*, and w₂ = w₁*. Moreover a → a⁻¹ permutes A and conjugates χ₁(a²), so w₁ is real. Together these give w₁ = w₂ = 0. This is type III.

Every small irrep present in a level lies in some minimal L. The three cases give three different values of w, so w identifies the case, and the criterion follows again.

INVERSION WITH TIME REVERSAL

Let G contain an inversion P, which leaves spin untouched and obeys P² = 1. It sends every k to −k, so TP belongs to A at every k, and (TP)² = ε. At a point with n = 1 the small irrep has d = 1, and (2) gives W = ε. Spinless bands are then of type I, and spin-½ bands are of type II.

The doubling for spin ½ extends to points with larger n. Suppose that a member a = ΛK of A has a² = −1 on a level of dimension N. Taking the determinant of ΛΛ* = −1 gives

|det Λ|² = (−1)ᴺ,   (11)

so N is even. With a = TP, every band is doubled at every k. Wherever a small irrep of such a crystal is of type I, its dimension d must already be even.

THE ZONE FACE OF P2₁3

Take your model's symmetry, P2₁3 together with T, as the premise, and use the lattice constant as the unit of length. The group is generated by the cubic lattice translations, the threefold rotation (x, y, z) → (z, x, y) and the screws

sx: (x, y, z) → (x + ½, −y + ½, −z),
sy: (x, y, z) → (−x, y + ½, −z + ½),
sz: (x, y, z) → (−x + ½, −y, z + ½).

For spin ½ the screws carry the spin matrices −iσx, −iσy and −iσz, where σ denotes the Pauli matrices. Applying sx twice gives Ē t(1,0,0), and likewise for the other axes. The factor ε from Ē cancels the one from T², so on Bloch states

(Tsx)² = exp(−ikx),   (Tsy)² = exp(−iky),   (Tsz)² = exp(−ikz).   (12)

The screw sx sends k to (kx, −ky, −kz), which is equivalent to −k on the planes kx = 0 and kx = π. At a general point of either plane n = 1 and d = 1, and W is the single term exp(−ikx). It is +1 on the central plane and −1 on the face. The face is therefore of type II, with or without spin, and no inversion is needed. Since (Tsx)² = −1 on the whole face, (11) makes every level even there, edges and corners included. The threefold rotation carries this result to the other faces.

Lines and points of higher symmetry follow from (12) as well. A threefold rotation permutes the components of k cyclically up to signs, so it enters neither U nor A unless |kx| = |ky| = |kz|. Let β and γ lie strictly between 0 and π. On the lines (π, β, 0) and (π, π, γ), U is generated by translations, Ē and one screw, so n = 2 and d = 1.

At X = (π, 0, 0) and M = (π, π, 0), the identity and the three screws represent both U and the coset, so n = 4. Composing the maps above gives

sx sy = t(0,0,−1) sz = Ē t(1,−1,−1) sy sx.

The matrices of sx and sy thus obey D(sx)D(sy) = −εD(sy)D(sx) at X, and the same relation with +ε at M. If they commute, d = 1. If they anticommute, an eigenvector of D(sx) and its image under D(sy) have opposite eigenvalues and span an invariant space, so d = 2. The identity contributes εd to (2), and with (12)

W = d(ε + 1) at X,   W = d(ε − 1) at M.

The first four rows of the table hold for both values of ε.

k            n   coset            d    W   type   degeneracy
(0, β, γ)    1   sx               1   +1   I      1
(π, β, γ)    1   sx               1   −1   II     2
(π, β, 0)    2   sx, sz           1    0   III    2
(π, π, γ)    2   sx, sy           1   −2   II     2
X, ε = +1    4   1, sx, sy, sz    2   +4   I      2
X, ε = −1    4   1, sx, sy, sz    1    0   III    2
M, ε = +1    4   1, sx, sy, sz    1    0   III    2
M, ε = −1    4   1, sx, sy, sz    2   −4   II     4

For a check by diagonalisation, take an assumed tight-binding model, whose energies are its own and not those of CoSi. Put one spin-½ orbital at the origin and at each of its images under G, four per cell. In units of the hopping energy, let the matrix element from the site (½, ½, 0) to the origin be 1 + iλ·σ, with the assumed vector λ = (0.3, 0.2, 0.1). Generate the other elements from it by G and Hermiticity. T is a symmetry because λ is real.

With α = 0.2π, β = 0.3π and γ = 0.6π, the four lowest eigenvalues of the 8 × 8 Bloch matrix are:

(α, β, γ):   -3.401   -2.879   -2.415   -1.838
(0, β, γ):   -3.406   -2.925   -2.435   -1.959
(π, β, γ):   -2.792   -2.792   -1.753   -1.753
(π, β, 0):   -3.256   -3.256   -2.261   -2.261
(π, π, γ):   -2.145   -2.145   -0.775   -0.775
X:           -3.386   -3.386   -2.407   -2.407
M:           -2.218   -2.218   -2.218   -2.218

The levels are single at the two interior points, paired on the face and fourfold at M, as the table requires for ε = −1. Adding the inverted image of every bond makes P a symmetry. The four lowest eigenvalues at the general point (α, β, γ) then become -3.935, -3.935, -3.138 and -3.138, paired as (11) requires.

WHAT EACH ROUTE ASSUMES

Both routes assume a Hermitian Hamiltonian with levels of finite dimension, a unitary group U with finitely many point operations, and a nonempty antiunitary coset A. Both use Schur's lemma and orthogonality, and both need D to be irreducible under U. Both determine the degeneracy enforced by U and A, which leaves two minimal closed subspaces free to coincide in energy.

Route 1 starts from one irrep and works with its matrices. It chooses a basis, a member b of A and, when D′ is equivalent to D, a unitary matrix S. It needs the orthogonality relation (1) for individual matrix elements. The choices drop out, because η equals w and w contains none of them. The route uses no classification of algebras: its three cases come from the alternative between equivalent and inequivalent, followed by the sign in (5). It also delivers the partner states and, in (6), the matrix of b.

Route 2 starts from a minimal closed subspace and works with traces. It needs the splitting of a level into such subspaces, orthogonality of characters, the equality of a projector's trace with its rank, and Frobenius's theorem. It uses neither S nor η, and it constructs no partner states. Its trace formula does not rely on minimality, so for any closed subspace ½[⟨|Θ(u)|²⟩ + ⟨Θ(a²)⟩] is the number of real parameters in the most general Hamiltonian that U and A allow.

Neither route requires T to be a symmetry by itself. That premise served to write A as Tg₀U and a² as εg². The two proofs use just the facts that A is a single antiunitary coset of U and that products of two of its members lie in U. The criterion therefore holds for a magnetic space group too, with W the sum of χ(a²) over the n antiunitary representatives that keep k.

In particular, the doubling on the face kx = π survives any perturbation that preserves the lattice translations and the product Tsx. A Zeeman term hσy is reversed by T and by sx, so it preserves their product, whereas hσx is reversed by Tsx. In the tight-binding model, with an assumed h = 0.1, the first term leaves every level at (π, β, γ) paired, and the second splits the lowest pair by 0.131 in units of the hopping energy.